# Precursor decomposition in storage under a daily temperature swing: test program

```python
"""
Result under test: for first-order decomposition k(T) = nu*exp(-E/(kB*T)) in a
liquid at T(t) = T0 + A*sin(w*t), the cycle-averaged rate constant divided by
k(T0) is I0(x), x = E*A/(kB*T0^2), when the exponent is linearised about T0.
The full Arrhenius average F is smaller; bounds and a correction are tested.
E barrier (eV), T0 mean temperature (K), A peak deviation (K), eps = A/T0,
nu prefactor (1/s), I0 and I1 modified Bessel functions of the first kind.
"""
import math
import numpy as np
from scipy.constants import k as k_joule, e as charge
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.special import iv

kB = k_joule / charge            # eV/K
E, T0, A = 1.2, 300.0, 10.0
nu = 1.0e12                      # 1/s, round model value
day = 86400.0                    # s
omega = 2 * np.pi / day
storage_days = 90
N = 4000
phase = 2 * np.pi * (np.arange(N) + 0.5) / N
s = np.sin(phase)


def rate(T, barrier=E):
    return nu * np.exp(-barrier / (kB * T))


def full_factor(barrier, amplitude, mean=T0):
    """Cycle average of the unexpanded Arrhenius law over its value at the mean."""
    return np.mean(rate(mean + amplitude * s, barrier)) / rate(mean, barrier)


def swing_number(barrier, amplitude, mean=T0):
    return barrier * amplitude / (kB * mean**2)


def corrected_factor(barrier, amplitude, mean=T0):
    z = swing_number(barrier, amplitude, mean)
    return iv(0, z) - amplitude / mean * (z * iv(0, z) - iv(1, z))


x, eps = swing_number(E, A), A / T0
F_lin, F = iv(0, x), full_factor(E, A)

# Local slope of ln k by finite difference
h = 0.01
slope = (np.log(rate(T0 + h)) - np.log(rate(T0 - h))) / (2 * h)
assert abs(slope * A / x - 1) < 1e-6

# Averages of even powers of the sine, and the series for the mean exponential
for m in range(1, 7):
    predicted = math.factorial(2 * m) / (4**m * math.factorial(m)**2)
    assert abs(np.mean(s**(2 * m)) - predicted) < 1e-12
terms = [(x / 2)**(2 * m) / math.factorial(m)**2 for m in range(12)]
mean_exponential = np.mean(np.exp(x * s))
assert abs(sum(terms) - mean_exponential) < 1e-11
assert abs(F_lin - mean_exponential) < 1e-11
assert abs(np.mean(s**2 * np.exp(x * s)) - (iv(0, x) - iv(1, x) / x)) < 1e-11

# Two-sided bound on the full average, over a range of barriers and amplitudes
for barrier in (0.5, 1.2, 2.0):
    for amplitude in (2.0, 10.0, 30.0):
        z, r = swing_number(barrier, amplitude), amplitude / T0
        value = full_factor(barrier, amplitude)
        assert iv(0, z) * np.exp(-z * r / (1 - r)) < value < iv(0, z)
lower_bound = F_lin * np.exp(-x * eps / (1 - eps))

# At fixed x the error left after the correction must fall as eps squared
error_1 = full_factor(4 * E, A / 4) - corrected_factor(4 * E, A / 4)
error_2 = full_factor(8 * E, A / 8) - corrected_factor(8 * E, A / 8)
order_ratio = error_1 / error_2
assert abs(order_ratio - 4) < 0.1
F_corr = corrected_factor(E, A)
assert abs(F_corr - F) < abs(F_lin - F) / 5

# Constant temperature with the same mean rate: closed form against root search
T_eq = T0 / (1 - kB * T0 / E * np.log(F))
T_root = brentq(lambda T: rate(T) / rate(T0) - F, T0, T0 + A)
assert abs(T_eq - T_root) < 1e-6 and T_eq > T0

# Loss in storage: time integration against the averaged exponential
solution = solve_ivp(
    lambda t, n: -day * rate(T0 + A * np.sin(2 * np.pi * t)) * n,
    (0, storage_days), [1.0], method="DOP853",
    rtol=1e-9, atol=1e-12, max_step=0.1)
loss_swing = 1 - solution.y[0, -1]
k_day = rate(T0) * day
loss_steady = 1 - np.exp(-k_day * storage_days)
assert abs(loss_swing - (1 - np.exp(-F * k_day * storage_days))) < 1e-7
assert 1 < loss_swing / loss_steady < F

relative_rate = rate(T0 + A * s) / rate(T0)
warm_share = relative_rate[s > 0].sum() / relative_rate.sum()
assert warm_share > 0.5

# Neglected effect: a well-mixed liquid lags behind the air
tau_h = 2.0
lag = 1 / np.sqrt(1 + (omega * tau_h * 3600)**2)
times = np.linspace(5, 6, 4001)
response = solve_ivp(
    lambda t, y: (A * np.sin(2 * np.pi * t) - y) * 24 / tau_h,
    (0, 6), [0.0], t_eval=times, method="DOP853",
    rtol=1e-9, atol=1e-10, max_step=0.05)
assert abs(response.y[0].max() / A - lag) < 1e-5
F_lag = full_factor(E, A * lag)
assert F_lag < F

# Neglected effect: still liquid in a long cylinder, heat by conduction only
R, alpha, cells = 0.04, 8.0e-8, 200      # m, m^2/s
face = np.linspace(0, R, cells + 1)
dr = R / cells
centre = (face[1:] + face[:-1]) / 2
volume = (face[1:]**2 - face[:-1]**2) / 2
matrix = np.diag(1j * omega * volume)
source = np.zeros(cells, complex)
for j in range(cells - 1):
    g = alpha * face[j + 1] / dr
    matrix[j, j] += g
    matrix[j + 1, j + 1] += g
    matrix[j, j + 1] -= g
    matrix[j + 1, j] -= g
g_wall = alpha * R / (dr / 2)
matrix[-1, -1] += g_wall
source[-1] = g_wall
theta = np.linalg.solve(matrix, source)
q = np.sqrt(1j * omega / alpha)
assert np.max(np.abs(theta - iv(0, q * centre) / iv(0, q * R))) < 1e-3
local = np.array([full_factor(E, A * abs(value)) for value in theta])
F_still = np.sum(volume * local) / volume.sum()
axis_amplitude = A * abs(1 / iv(0, q * R))
assert 1 < F_still < F


# Neglected effect: prefactor varying as T^n with the slope at T0 held fixed
def power_factor(n):
    T = T0 + A * s
    barrier = E - n * kB * T0
    return np.mean((T / T0)**n * np.exp(-barrier / kB * (1 / T - 1 / T0)))


F_n1, F_n4 = power_factor(1), power_factor(-4)
assert max(abs(F_n1 / F - 1), abs(F_n4 / F - 1)) < 0.005


def show(label, value, unit="(no unit)", digits=4):
    print(f"{label}: {value:.{digits}f} {unit}")


show("Barrier E", E, "eV", 2)
show("Mean temperature T0", T0, "K", 1)
show("Peak deviation A", A, "K", 1)
print(f"Boltzmann constant: {kB:.6e} eV/K")
show("Thermal energy kB*T0", kB * T0, "eV", 5)
show("E/(kB*T0)", E / (kB * T0), digits=3)
show("Slope d ln k/dT at T0", slope, "1/K")
show("Swing number x", x)
show("eps = A/T0", eps, digits=5)
for m in range(5):
    show(f"Series term m={m}", terms[m], digits=5)
show("Small-swing estimate 1+x^2/4", 1 + x**2 / 4)
show("Linearised factor I0(x)", F_lin)
show("I1(x)", iv(1, x))
show("Full Arrhenius factor F", F)
show("Lower bound on F", lower_bound)
show("Corrected factor", F_corr)
show("Linearised excess over full", 100 * (F_lin / F - 1), "%", 2)
show("Error ratio on halving eps at fixed x", order_ratio, digits=3)
show("Relative rate at 310 K", rate(T0 + A) / rate(T0), digits=3)
show("Relative rate at 290 K", rate(T0 - A) / rate(T0), digits=3)
show("Share decomposed in warm half-cycle", 100 * warm_share, "%", 1)
show("Equivalent constant temperature", T_eq, "K", 2)
print(f"Prefactor nu: {nu:.1e} 1/s")
print(f"Rate constant at T0: {rate(T0):.3e} 1/s")
print(f"Rate constant at T0: {k_day:.3e} 1/day")
show("Storage time", storage_days, "days", 0)
show("Loss at constant 300 K", 100 * loss_steady, "%", 2)
show("Loss with daily swing", 100 * loss_swing, "%", 2)
show("Ratio of losses", loss_swing / loss_steady, digits=3)
show("Lag time constant, mixed liquid", tau_h, "h", 1)
show("Liquid amplitude with lag", A * lag, "K", 2)
show("Full factor with lag", F_lag, digits=3)
show("Cylinder radius, still liquid", 100 * R, "cm", 1)
print(f"Thermal diffusivity, still liquid: {alpha:.1e} m^2/s")
show("Amplitude on axis, still liquid", axis_amplitude, "K", 2)
show("Volume-averaged factor, still liquid", F_still, digits=3)
show("Full factor, prefactor T^1, fixed slope", F_n1)
show("Full factor, prefactor T^-4, fixed slope", F_n4)
show("Full factor for E = 1.1 eV", full_factor(1.1, A), digits=3)
show("Full factor for E = 1.3 eV", full_factor(1.3, A), digits=3)
show("Full factor if 10 K is peak-to-peak", full_factor(E, A / 2), digits=3)
print("no test failed")
```

Output:

```
Barrier E: 1.20 eV
Mean temperature T0: 300.0 K
Peak deviation A: 10.0 K
Boltzmann constant: 8.617333e-05 eV/K
Thermal energy kB*T0: 0.02585 eV
E/(kB*T0): 46.418 (no unit)
Slope d ln k/dT at T0: 0.1547 1/K
Swing number x: 1.5473 (no unit)
eps = A/T0: 0.03333 (no unit)
Series term m=0: 1.00000 (no unit)
Series term m=1: 0.59851 (no unit)
Series term m=2: 0.08955 (no unit)
Series term m=3: 0.00596 (no unit)
Series term m=4: 0.00022 (no unit)
Small-swing estimate 1+x^2/4: 1.5985 (no unit)
Linearised factor I0(x): 1.6942 (no unit)
I1(x): 1.0294 (no unit)
Full Arrhenius factor F: 1.6435 (no unit)
Lower bound on F: 1.6062 (no unit)
Corrected factor: 1.6412 (no unit)
Linearised excess over full: 3.09 %
Error ratio on halving eps at fixed x: 3.975 (no unit)
Relative rate at 310 K: 4.470 (no unit)
Relative rate at 290 K: 0.202 (no unit)
Share decomposed in warm half-cycle: 87.4 %
Equivalent constant temperature: 303.25 K
Prefactor nu: 1.0e+12 1/s
Rate constant at T0: 6.932e-09 1/s
Rate constant at T0: 5.990e-04 1/day
Storage time: 90 days
Loss at constant 300 K: 5.25 %
Loss with daily swing: 8.48 %
Ratio of losses: 1.616 (no unit)
Lag time constant, mixed liquid: 2.0 h
Liquid amplitude with lag: 8.86 K
Full factor with lag: 1.493 (no unit)
Cylinder radius, still liquid: 4.0 cm
Thermal diffusivity, still liquid: 8.0e-08 m^2/s
Amplitude on axis, still liquid: 9.68 K
Volume-averaged factor, still liquid: 1.614 (no unit)
Full factor, prefactor T^1, fixed slope: 1.6440 (no unit)
Full factor, prefactor T^-4, fixed slope: 1.6414 (no unit)
Full factor for E = 1.1 eV: 1.528 (no unit)
Full factor for E = 1.3 eV: 1.775 (no unit)
Full factor if 10 K is peak-to-peak: 1.147 (no unit)
no test failed
```
